\section*{Farthest void distance in a lattice of imprint drops}

\subsection*{Statement}

Equal drops sit on an infinite planar lattice with $n$ drops per unit area. Let $R$ be the largest distance from any point of the plane to its nearest drop centre. Among all lattices of density $n$, the triangular (hexagonal) one has the smallest $R$:
\begin{equation}
R_{\triangle}=\sqrt{\frac{2}{3\sqrt3}}\,\frac{1}{\sqrt n}=\frac{0.620}{\sqrt n},
\qquad
R_{\square}=\frac{1}{\sqrt2}\,\frac{1}{\sqrt n}=\frac{0.707}{\sqrt n}.
\end{equation}
When equal circular footprints first touch, the uncovered fractions are
\begin{equation}
u_{\triangle}=1-\frac{\pi}{2\sqrt3}=9.31\,\%,
\qquad
u_{\square}=1-\frac{\pi}{4}=21.5\,\%.
\end{equation}
For equal $R$ the square lattice needs $3\sqrt3/4$ times the drop density of the triangular one, which is 29.9 percent more drops.

\subsection*{Dimensional analysis}

The density supplies the length $n^{-1/2}$, so $R\sqrt n$ depends on lattice shape alone. For a fixed shape, $R\propto n^{-1/2}$ at every density.

A second length enters with the footprint radius $r$. Let each drop have volume $V$, and let $h$ be the liquid volume per unit footprint area, with the filled cavities of the dense pattern included. Spreading is taken as isotropic and the liquid as incompressible. Before contact,
\begin{equation}
\pi r^2h=V,\qquad \rho\equiv r\sqrt n=\sqrt{\frac{nV}{\pi h}} .
\end{equation}
The uncovered fraction $u$ is then a function of $\rho$ and lattice shape. Beyond contact, $r$ is the radius of overlapping geometric discs, and the volume relation is no longer used.

\subsection*{Regimes and crossovers}

\paragraph{Lattice shape.} Take rows with pitch $a$ and row spacing $b$, alternate rows being shifted by $a/2$, and set $s=b/a$. Then
\begin{equation}
R\sqrt n=
\begin{cases}
\dfrac{\sqrt s}{2}\left(1+\dfrac{1}{4s^2}\right), & s\ge \tfrac12,\\
\dfrac{1}{4\sqrt s}\left(1+4s^2\right), & s\le\tfrac12 .
\end{cases}
\end{equation}
The prefactors are the limits for large and small $s$, and the brackets hold their corrections. The two limits cross at $s=1/2$, the square lattice, where each relative correction equals 1. The minima lie at $s=\sqrt3/2$ and $s=1/(2\sqrt3)$, both triangular. Near the first, with $s=(\sqrt3/2)e^t$,
\begin{equation}
\frac{R}{R_\triangle}=\frac{3e^{t/2}+e^{-3t/2}}{4}=1+\frac38t^2+O(t^3).
\end{equation}
At $t=1/10$, $R$ exceeds its minimum by 0.363 percent.

\paragraph{Footprint radius.} Let $N=6$ for the triangular and $N=4$ for the square lattice, and let $\alpha=\pi/N$. Contact occurs at $\rho_c$ and full coverage at $C$, where
\begin{equation}
\rho_c^2=\frac{1}{N\tan\alpha},\qquad C=\frac{\rho_c}{\cos\alpha}=R\sqrt n .
\end{equation}
For $\rho\le\rho_c$, $u=1-\pi\rho^2$. Just beyond contact, with $\varepsilon=\rho/\rho_c-1$,
\begin{equation}
u=1-\pi\rho^2+\frac{4\sqrt2}{3}N\rho_c^2\,\varepsilon^{3/2}+O(\varepsilon^{5/2}).
\end{equation}
Just before coverage, with $\delta=C-\rho$ and $K=N\cot\alpha$,
\begin{equation}
u=K\delta^2\left(1+\frac{\cot^2\alpha}{3C}\,\delta+O(\delta^2)\right).
\end{equation}
The separate-drop law $1-\pi\rho^2$, continued past contact, meets the closing law $K\delta^2$ between contact and coverage at
\begin{equation}
\rho_\times=\frac{KC+\sqrt{K-\pi\cot^2\alpha}}{K+\pi},
\end{equation}
which is 0.549 for the triangular and 0.526 for the square lattice.

\paragraph{Drop density at fixed $r$.} For $n\le\rho_c^2/r^2$, $u=1-\pi r^2n$. Coverage is complete at $n_*=C^2/r^2$. With $n=n_*(1-\nu)$ and small positive $\nu$,
\begin{equation}
u_\triangle=\nu^2(1+\nu+\dots),\qquad
u_\square=\tfrac12\nu^2\left(1+\tfrac23\nu+\dots\right).
\end{equation}
The crossover density is $\rho_\times^2/r^2$.

\paragraph{Gap and drop volume.} While the drops are separate, $u=1-nV/h$. This law ends at the contact gap
\begin{equation}
h_c=\frac{nV}{\pi\rho_c^2}.
\end{equation}
At fixed $n$ and $h$ it ends at the drop volume $\pi\rho_c^2h/n$. The completely filled layer has $h_f=nV$, so $h_c/h_f=1/(1-u_c)$, where $u_c$ is the uncovered fraction at contact.

\subsection*{Numbers for the dense pattern}

The density is 60 drops per square millimetre, so $n^{-1/2}=129$ \textmu m. The drop volume is an assumed 1000 \textmu m$^3$, which gives the model $h_f=60$ nm.

\begin{center}
\begin{tabular}{lcc}
Quantity & Triangular & Square\\ \hline
Nearest-neighbour pitch (\textmu m) & 139 & 129\\
Contact radius (\textmu m) & 69.4 & 64.5\\
Crossover radius (\textmu m) & 70.9 & 67.9\\
Farthest distance $R$ (\textmu m) & 80.1 & 91.3\\
$R$ minus contact radius (\textmu m) & 10.7 & 26.7\\
Contact gap $h_c$ (nm) & 66.2 & 76.4\\
\end{tabular}
\end{center}

The contact gap exceeds the filled value by 10.3 percent on the triangular lattice and by 27.3 percent on the square one. These percentages do not depend on the assumed volume.

\subsection*{Proofs}

\paragraph{Optimal lattice.} Let $\mathbf p$ be a shortest nonzero lattice vector and $\mathbf q$ a shortest one not parallel to it, with signs chosen so that $\mathbf p\cdot\mathbf q\ge0$. They form a basis. Since $|\mathbf q-\mathbf p|\ge|\mathbf q|\ge|\mathbf p|$, the largest angle of the triangle they span lies between $\mathbf p$ and $\mathbf q$ and is at most $\pi/2$. Translated and inverted copies of this triangle tile the plane.

The two angles opposite a shared edge are equal and sum to at most $\pi$. The tiling is therefore a Delaunay triangulation, and no drop centre lies inside a circumcircle. The circumcentre thus has its nearest drop at the circumradius. The perpendicular bisectors divide the non-obtuse triangle into parts whose points lie no farther than the circumradius from a vertex. Hence $R$ is the circumradius.

The triangle has area $1/(2n)$. With angles $A,B,\Gamma$,
\begin{equation}
\frac1{2n}=2R^2\sin A\sin B\sin\Gamma\le\frac{3\sqrt3}{4}R^2 .
\end{equation}
The inequality is Jensen's, applied to the strictly concave function $\ln\sin$ on $(0,\pi)$ with $A+B+\Gamma=\pi$. Equality requires an equilateral triangle, which gives the stated minimum.

\paragraph{Shape family.} For $s\ge1/2$ the isosceles triangle with base $a$ and height $b$ is non-obtuse. Its circumradius is $(b^2+a^2/4)/(2b)$. Inserting $a=1/\sqrt{ns}$ and $b=\sqrt{s/n}$ gives the first branch. Exchanging the two axes replaces $s$ by $1/(4s)$ and gives the second. The derivative of the first branch vanishes at $s^2=3/4$.

\paragraph{Uncovered fraction.} In units of $n^{-1/2}$, the points nearest to one drop form a regular $N$-gon of unit area, inradius $\rho_c$ and circumradius $C$. It splits into $2N$ right triangles with angle $\alpha$ at the centre. For $\rho_c\le\rho\le C$, put $\cos\theta=\rho_c/\rho$. Then
\begin{equation}
u=N\int_\theta^\alpha\left(\frac{\rho_c^2}{\cos^2\varphi}-\rho^2\right)d\varphi
=1-\pi\rho^2+N\left(\rho^2\theta-\rho_c^2\tan\theta\right).
\end{equation}
Near contact the last term is $\tfrac23N\rho_c^2\theta^3$ to leading order, and $\theta^2=2\varepsilon$ to leading order. This gives the $\varepsilon^{3/2}$ term.

Differentiation, with $d\theta/d\rho=\cot\theta/\rho$, gives
\begin{equation}
u'=-2N\rho(\alpha-\theta),\qquad
u''=-2N(\alpha-\theta)+2N\cot\theta,\qquad
u'''=-\frac{2N\cot^3\theta}{\rho}.
\end{equation}
At $\rho=C$, where $\theta=\alpha$, both $u$ and $u'$ vanish, and Taylor's theorem gives the closing law. Setting $1-\pi\rho^2=K(C-\rho)^2$ and using $KC^2=1/\sin^2\alpha$ gives $\rho_\times$ as the larger root. Finally, $\delta=C(1-\sqrt{1-\nu})=C(\nu/2+\nu^2/8+\dots)$ turns the closing law into the density expansions.